# Signed-particle pair generation in a cosine potential

A simulation of one electron packet in a cosine potential of amplitude 3 meV and period 50 nm begins with 200,000 signed particles. After 0.3 ps it holds 1,211,998, about six for each one at the start, although it still describes one electron. The added particles carry plus and minus signs in equal numbers, so the net count is unchanged. The potential alone fixes the creation rate per parent at each position and the momentum offsets from the parent.

Take one dimension, a constant effective mass \(m\), coherent motion without collisions, and

\[
V(x)=V_0\cos(Kx),\qquad K>0 .
\]

The density matrix obeys the von Neumann equation

\[
i\hbar\,\partial_t\rho(x_1,x_2)=\left[-\frac{\hbar^2}{2m}(\partial_1^2-\partial_2^2)+V(x_1)-V(x_2)\right]\rho(x_1,x_2).
\]

Set \(x_1=x+y/2\) and \(x_2=x-y/2\), and define the Wigner function by

\[
f(x,p)=\frac{1}{2\pi\hbar}\int dy\,e^{-ipy/\hbar}\rho(x+y/2,x-y/2).
\]

Its integral over \(x\) and \(p\) is one. It is real but may be negative, and for that reason its particles need signs.

For the kinetic part, \(\partial_1=\tfrac12\partial_x+\partial_y\) and \(\partial_2=\tfrac12\partial_x-\partial_y\), so \(\partial_1^2-\partial_2^2=2\partial_x\partial_y\). Hence \((\partial_t\rho)_{\rm kin}=(i\hbar/m)\partial_x\partial_y\rho\). Integration by parts in the transform replaces \(\partial_y\) by \(ip/\hbar\), and the result is \(-(p/m)\partial_xf\). Between creation events each particle therefore flies freely with velocity \(p/m\).

The potential part is

\[
(\partial_t\rho)_V=\frac{1}{i\hbar}\left[V(x+y/2)-V(x-y/2)\right]\rho .
\]

From \(\cos(a+b)-\cos(a-b)=-2\sin a\sin b\), with \(a=Kx\) and \(b=Ky/2\),

\[
(\partial_t\rho)_V=\frac{2iV_0}{\hbar}\sin(Kx)\sin(Ky/2)\,\rho ,
\]

where \(-1/i=i\) was used. Since \(2i\sin b=e^{ib}-e^{-ib}\),

\[
(\partial_t\rho)_V=\frac{V_0}{\hbar}\sin(Kx)\left(e^{iKy/2}-e^{-iKy/2}\right)\rho .
\]

In the transform, the first exponential combines with \(e^{-ipy/\hbar}\) to give \(e^{-i(p-\hbar K/2)y/\hbar}\), which is the transform taken at \(p-\hbar K/2\). The second gives it at \(p+\hbar K/2\). With \(q=\hbar K/2\), the Wigner equation is

\[
\partial_tf+\frac pm\partial_xf=\frac{V_0}{\hbar}\sin(Kx)\left[f(x,p-q)-f(x,p+q)\right].
\]

No expansion in \(\hbar\) has been made. The half in the offset comes from the half in \(x\pm y/2\): each side of the density matrix is displaced from the midpoint by half the separation.

This result can be compared with direct quadrature of the potential part. For a state proportional to \(e^{-(x+10)^2/256+0.08ix}+0.7\,e^{-(x-15)^2/256-0.05ix+0.6i}\), with \(x\) in nm, the largest discrepancy is \(1.2\times10^{-15}\) of the largest magnitude of the term.

To read the right side as particle creation, write it as \(\int dp'\,\Gamma(x;p,p')f(x,p')\), with

\[
\Gamma(x;p,p')=\frac{V_0}{\hbar}\sin(Kx)\left[\delta(p-p'-q)-\delta(p-p'+q)\right].
\]

The first delta function sets \(p=p'+q\), so a parent at \(p'\) contributes at \(p'+q\). The second contributes at \(p'-q\) with the opposite sign. Let \(\sigma={\rm sgn}[V_0\sin(Kx)]\). A parent of sign \(s\) creates a particle of sign \(s\sigma\) at \(p'+q\) and one of sign \(-s\sigma\) at \(p'-q\), both at the parent's position, at the rate

\[
\boxed{\;\gamma(x)=\frac{|V_0\sin(Kx)|}{\hbar}\;}
\]

For \(V_0>0\) this is \(V_0|\sin(Kx)|/\hbar\). The rate counts pairs; individual particles are created at \(2\gamma\). The parent survives, because \(\Gamma\) contains no term proportional to \(-\delta(p-p')\) that would remove it.

The average of this process obeys the Wigner equation. During \(dt\), a parent adds on average \(s\sigma\gamma\,dt\) at \(p'+q\) and \(-s\sigma\gamma\,dt\) at \(p'-q\). Because \(\sigma\gamma=V_0\sin(Kx)/\hbar\), this is \(s\,\Gamma\,dt\). Summing over parents turns the signs \(s\) into the signed density \(f\), and free flight supplies the other term.

The rate is also the smallest possible for particles of unit weight created at the parent's position. Suppose that \(\Gamma=\mu_+-\mu_-\), where both measures are non-negative. At the momentum where \(\Gamma\) is positive, \(\mu_+\) must be at least as large as \(\Gamma\), so its total mass is at least \(\gamma\). A larger rate would add the same measure to \(\mu_+\) and \(\mu_-\), which creates particles that cancel on average.

At a crest or trough \(\sin(Kx)=0\) and no pairs appear. The potential is symmetric about such a point, so \(V(x+y/2)-V(x-y/2)\) vanishes for every \(y\). The rate is largest where the slope is steepest.

For a sum of cosines \(V_j\cos(K_jx+\phi_j)\) with different positive \(K_j\), the potential term is linear in \(V\) and the offsets do not coincide. The pair rates then add as \(\sum_j|V_j\sin(K_jx+\phi_j)|/\hbar\). Components with the same \(K_j\) must first be combined into one cosine, because their contributions can cancel.

In the example, \(K=2\pi/(50\ {\rm nm})=0.1257\ {\rm nm^{-1}}\), and the wavenumber offset is \(K/2=0.0628\ {\rm nm^{-1}}\). The largest rate is

\[
\frac{|V_0|}{\hbar}=\frac{3.00\times10^{-3}\ {\rm eV}}{6.582\times10^{-4}\ {\rm eV\,ps}}=4.56\ {\rm ps^{-1}}=4.56\times10^{12}\ {\rm s^{-1}} .
\]

The packet is centred at \(x=10\) nm, where \(\sin(Kx)=0.951\) and \(\gamma=4.33\ {\rm ps^{-1}}\). Its position spread is 10 nm. Its mean wavenumber and wavenumber spread are both \(0.05\ {\rm nm^{-1}}\). This minimum-uncertainty Gaussian has a positive Wigner function, so all the initial particles have positive sign.

The process can be sampled without a time step. Trial events are drawn at the constant rate \(|V_0|/\hbar\), the particle flies freely to each one, and a pair is created there with probability \(|\sin(Kx)|\). The product of the two factors is \(\gamma(x)\).

The mean number of particles \(N\), counted without sign, grows by two per pair. If positions are frozen, \(dN/dt=2\gamma N\) for the descendants of a particle at \(x\), and

\[
N(t)=N(0)e^{2\gamma(x)t}.
\]

Averaging this law over the initial positions gives a growth factor of 7.88 after 0.3 ps; a simulation with frozen positions gives 7.81, with a standard error of 0.03. With motion restored, the factor is 6.06. Since \(\gamma\le|V_0|/\hbar\) everywhere, the mean growth factor cannot exceed \(e^{2|V_0|t/\hbar}=e^{2(1.367)}=15.4\).

The signs carry a statistical cost. For this packet the Schrödinger equation gives a final mean wavenumber of \(0.0435\ {\rm nm^{-1}}\), and the signed particles give \(0.0439\pm0.0005\ {\rm nm^{-1}}\), where the uncertainty is one standard error. The Schrödinger variance is \(0.006193-0.043492^2=0.00430\ {\rm nm^{-2}}\). If 200,000 wavenumbers were drawn independently from the final distribution, the standard error would be \(\sqrt{0.00430/200000}=0.00015\ {\rm nm^{-1}}\). The signed estimate is about 3.5 times noisier. The quoted standard errors come from 40 batches and are themselves uncertain by about 10%. The other averages compared, of \(k^2\), \(k^3\) and \(\cos(Kx)\), agree with the Schrödinger values within 1.5 standard errors.

Moments show how the pairs produce a force. A pair from a parent of sign \(s\) changes the signed sum of \(p^n\) by \(s\sigma[(p+q)^n-(p-q)^n]\). Multiplying by \(\gamma\) and averaging over \(f\), denoted by angle brackets, gives

\[
\left(\frac{d\langle p^n\rangle}{dt}\right)_V=\frac{V_0}{\hbar}\left\langle\sin(Kx)\left[(p+q)^n-(p-q)^n\right]\right\rangle .
\]

For \(n=1\) the bracket is \(2q=\hbar K\), and the rate is the mean of the classical force \(F=-dV/dx=V_0K\sin(Kx)\). For \(n=2\) the bracket is \(4pq=2\hbar Kp\); division by \(2m\) gives the classical power \(\langle Fp/m\rangle\). For \(n=3\) it is \(6p^2q+2q^3=3\hbar Kp^2+\hbar^3K^3/4\), so

\[
\left(\frac{d\langle p^3\rangle}{dt}\right)_V=3\langle p^2F\rangle+\frac{\hbar^2K^3V_0}{4}\langle\sin(Kx)\rangle .
\]

The last term is the first departure from the classical moment rates. For the two-packet state above it equals \(-2.324\times10^{-4}\ {\rm nm^{-3}ps^{-1}}\) after division by \(\hbar^3\). The commutator rate minus the classical term gives the same value.

This excess need not survive as an equal difference between final quantum and classical moments. With \(k=p/\hbar\), let \(\langle\cdot\rangle_Q\) and \(\langle\cdot\rangle_C\) be averages over the quantum and classical distributions, which start equal. Integrating both moment equations and subtracting gives

\[
\langle k^3\rangle_Q-\langle k^3\rangle_C=\frac{K^2}{4}\Delta\langle k\rangle_Q+\frac{3}{\hbar}\int_0^t\left(\langle k^2F\rangle_Q-\langle k^2F\rangle_C\right)dt' .
\]

The first term follows from \(d\langle k\rangle/dt=V_0K\langle\sin(Kx)\rangle/\hbar\): the excess rate for \(k^3\) is \(K^2/4\) times this. The packet's mean wavenumber changes by \(0.043492-0.050000=-0.006508\ {\rm nm^{-1}}\), so the accumulated excess is \(0.06283^2\times(-0.006508)=-2.57\times10^{-5}\ {\rm nm^{-3}}\). The second term is feedback through the altered distribution and equals \(+2.42\times10^{-5}\ {\rm nm^{-3}}\). It offsets about 94% of the excess and leaves \(-1.5\times10^{-6}\ {\rm nm^{-3}}\). This near cancellation is a result for this packet and this time, not a general rule.

The signed-particle standard error for \(\langle k^3\rangle\) is \(2.5\times10^{-5}\ {\rm nm^{-3}}\), about 17 times the remaining difference. This run therefore cannot distinguish quantum from classical motion by that moment. Since the error falls as the inverse square root of the number of ancestors, roughly 250 to 300 times as many would bring it down to the size of the difference. The mean wavenumber does separate the two motions. Its rate has the classical form, but it is averaged over a different distribution, and classical motion ends near \(0.036\ {\rm nm^{-1}}\) against the quantum \(0.0435\ {\rm nm^{-1}}\), about 15 standard errors apart.

The smooth classical limit appears when \(f\) varies little over the offset. Expansion in \(q\) gives \(f(x,p-q)-f(x,p+q)\approx-2q\,\partial_pf\), and the potential term becomes \(-F\,\partial_pf\). Here the offset is 1.26 times the initial wavenumber spread, so this expansion is not justified by a small ratio. The limit is also costly in particles. Because \(\gamma\,\hbar K=|F|\), halving \(K\) at fixed local force doubles the pair rate while halving each momentum step. A force of given strength that varies slowly in space is therefore built from many pairs, each with a small momentum step.

The offsets of half a quantum seem to conflict with diffraction, in which a cosine potential changes the momentum of a plane wave by whole multiples of \(\hbar K\). The frozen limit resolves this. Let \(w_n\) be the net weight at offset \(nq\) from a single parent at fixed \(x\), and let \(g=V_0\sin(Kx)/\hbar\). Then

\[
\frac{dw_n}{dt}=g(w_{n-1}-w_{n+1}),\qquad w_n(0)=\delta_{n0}.
\]

The Bessel functions satisfy \(2J_n'=J_{n-1}-J_{n+1}\) and \(J_n(0)=\delta_{n0}\), so \(w_n=J_n(2gt)\). A plane wave has uniform density, so its momentum distribution follows from averaging \(w_n\) over a period. Put \(\theta=Kx\) and \(z=V_0t/\hbar\). The generating function is

\[
\sum_nJ_n(2z\sin\theta)e^{in\varphi}=e^{2iz\sin\theta\sin\varphi}=e^{iz\cos(\theta-\varphi)}e^{-iz\cos(\theta+\varphi)} .
\]

Expand the two factors on the right with \(e^{\pm iz\cos\alpha}=\sum_a(\pm i)^aJ_a(z)e^{ia\alpha}\), using indices \(a\) and \(b\). The average over \(\theta\) keeps \(b=-a\). The numerical factor is \(i^a(-i)^{-a}=(-1)^a\), and \(J_{-a}=(-1)^aJ_a\), so the average is \(\sum_aJ_a^2(z)e^{-2ia\varphi}\). Comparing powers of \(e^{i\varphi}\) gives

\[
\overline{w_{2j}}=J_j^2(V_0t/\hbar),\qquad \overline{w_{2j+1}}=0 .
\]

The odd offsets cancel over a period, and the even ones are the whole-quantum diffraction orders. For \(z=1.367\), order zero has probability 0.342, each first order 0.287 and each second order 0.040. These five orders contain 99.5% of the probability.

The frozen limit requires negligible displacement on the scale \(1/K\). The example lies outside it. Its final kinetic energy of 3.522 meV at \(\langle k^2\rangle=0.006193\ {\rm nm^{-2}}\) gives \(\hbar/m=1728\ {\rm nm^2/ps}\), so the initial mean velocity carries the packet \(1728\times0.05\times0.3=26\) nm, about half a period.

A numerical coherence box can change the rate. Let \(s=y/2\) run from \(-L/2\) to \(L/2\), so the momentum spacing is \(\pi\hbar/L\). The signed rate for an offset \(M\pi\hbar/L\) is

\[
C_M=\frac{1}{i\hbar L}\int_{-L/2}^{L/2}ds\,e^{-2\pi iMs/L}[V(x+s)-V(x-s)] .
\]

The potential difference is \(-2V_0\sin(Kx)\sin(Ks)\), which is odd in \(s\), so only \(-i\sin(2\pi Ms/L)\) survives from the exponential:

\[
C_M=\frac{2g}{L}\int_{-L/2}^{L/2}ds\,\sin(2\pi Ms/L)\sin(Ks).
\]

Let \(\beta=KL/2\pi\) be the number of periods in the box. If \(\beta\) is an integer, orthogonality leaves \(C_{\pm\beta}=\pm g\), with offsets \(\pm\beta\pi\hbar/L=\pm\hbar K/2\), and the rate is \(\gamma\). Otherwise the product of sines integrates to

\[
C_M=g(-1)^M\frac{\sin(\pi\beta)}{\pi}\,\frac{2M}{\beta^2-M^2}.
\]

Because \(C_{-M}=-C_M\), the pair rate is \(\sum_{M>0}|C_M|\). Its terms fall as \(2|g\sin(\pi\beta)|/(\pi M)\), so the sum grows logarithmically with the momentum cutoff. At \(x=10\) nm, a box of 3 periods gives \(4.33\ {\rm ps^{-1}}\). A box of 3.5 periods gives 11.8 and \(18.1\ {\rm ps^{-1}}\) for cutoffs \(M=20\) and 200. The predicted increase, \((2/\pi)(4.33)\ln10=6.35\ {\rm ps^{-1}}\), is close to the computed 6.33. With this periodic representation, a box holding a whole number of periods avoids the spurious pairs.

The parameters are rough values in the regime of a gate-made lateral superlattice on a GaAs/AlGaAs channel at 77 K, with mass \(0.067\,m_e\). Collisions are the main omission. If the momentum relaxation time is taken as the mean time between collisions, a rough mobility of \(10^5\ {\rm cm^2/(V\,s)}\) gives a collision probability of about 8% in 0.3 ps. At 300 K, with a rough \(8000\ {\rm cm^2/(V\,s)}\), it is about 60%, and coherent evolution alone is no longer adequate. Small-angle collisions affect the mobility little, so the true probabilities can be higher. Collisions add their own events but do not alter \(\gamma\) for a given potential. Screening by other electrons is estimated for a sheet density of \(10^{10}\ {\rm cm^{-2}}\). In a thin-sheet, linear screening estimate with the long-wavelength response of the electrons, the bare gate amplitude is divided by \(1+q_s/K\), with \(q_s/K=0.082\) here and about 0.65 at ten times the density. This overstates the screening, because \(K\) exceeds the thermal wavenumber \(\sqrt{mk_BT}/\hbar=0.076\ {\rm nm^{-1}}\) and the electrons respond less at such short wavelengths. If 3 meV were the bare amplitude, the pair rate would fall in this estimate by at most about 8% and 39% respectively; if it is the total amplitude, no such correction applies. A second gate harmonic, equal to the first at a gate 30 nm away, would have 2.3% of the first harmonic's amplitude in the channel. At the final mean kinetic energy, nonparabolicity lowers the energy by about 0.2% and the velocity by about 0.4%, counting energy from the band edge; a confinement energy of 20 meV would raise both shifts to about 2.5%, mostly as a heavier in-plane mass. The peak field in the channel is about 1% of a rough breakdown field of 0.4 MV/cm. The potential decays as \(e^{-Kd}\) with depth \(d\), so a gate 30 nm away needs an amplitude near 130 mV, and the first-harmonic field there is about 0.16 MV/cm, or 40% of that breakdown field. The remaining estimates are in the numerical output.

## Numbers as computed

```
Effective mass (rough): 0.067 m_e
Potential amplitude V0: 3.00 meV
Period: 50.0 nm; K: 0.12566 1/nm
Packet centre: 10.0 nm; width: 10.0 nm
Initial mean k: 0.050 1/nm; spread: 0.050 1/nm
Evolution time: 0.30 ps
Largest pair rate: 4.5578 1/ps = 4.5578e+12 1/s
sin(Kx) at packet centre: 0.95106
Pair rate at packet centre: 4.3347 1/ps
Wavenumber offset K/2: 0.06283 1/nm
Momentum offset: 6.6261e-27 kg m/s
Wigner term, relative error: 1.2e-15
Two-packet state, third-moment excess: -2.3242e-04 1/(nm^3 ps)
Same excess from formula: -2.3242e-04 1/(nm^3 ps)
Box of 3 periods, pair rate: 4.3347 1/ps
Box of 3.5 periods, cutoff 20: 11.7793 1/ps
Box of 3.5 periods, cutoff 200: 18.1180 1/ps
Phase area V0 t/hbar: 1.3673
Frozen diffraction order 0: 0.34159
Frozen diffraction order 1: 0.28715
Frozen diffraction order 2: 0.03974
Initial signed particles: 200000; final: 1211998
Particle growth: 6.060; upper bound: 15.405
Frozen growth: simulated 7.811, law 7.880
mean k (1/nm): initial 0.050000, Schrodinger 0.043492
  signed particles 0.043902 +/- 0.000508
mean k^2 (1/nm^2): initial 0.005000, Schrodinger 0.006193
  signed particles 0.006264 +/- 0.000094
mean k^3 (1/nm^3): initial 0.000500, Schrodinger 0.000527
  signed particles 0.000562 +/- 0.000025
mean cos(Kx): initial 0.140306, Schrodinger -0.085834
  signed particles -0.083843 +/- 0.003771
Classical mean k^3: 0.00052828 1/nm^3
Quantum minus classical k^3: -1.466e-06 1/nm^3
  numerical error estimate: 5.9e-09 1/nm^3
  accumulated excess: -2.569e-05 1/nm^3
  feedback through classical force term: 2.423e-05 1/nm^3
Rough inputs: T 77 K, density 1.0e+10 cm^-2
Rough mobilities, 77 K and 300 K: 100000, 8000 cm^2/(V s)
Rough gap 1.5 eV, phonon 36 meV, permittivity 12.9
Gate depth 30 nm; rough breakdown 0.4 MV/cm
Collision probability at 77 K: 7.57 %
Collision probability at 300 K: 62.6 %
Final mean kinetic energy: 3.522 meV
Nonparabolicity, alpha times energy: 0.204 %
Peak thermal state occupancy: 5.24 %
Screening wavenumber over K: 8.19 %
Second to first harmonic, equal at gate: 2.31 %
Final probability above phonon energy: 0.031 %
Peak field: 0.00377 MV/cm; over breakdown: 0.94 %
```
